# Two-pulse control of a displacively excited phonon in crystalline GeTe

## Problem

In a photonic phase-change memory a bit is stored as the crystalline or amorphous state of a small film and read by light. A light pulse too weak to change the phase still moves the atoms of the crystal: the excited carriers shift the rest position of a fully symmetric optical phonon, and the lattice starts to ring about the new position. This is displacive excitation.

Let $Q$ be the phonon coordinate per primitive cell, with mass $M$, angular frequency $\omega$, period $T=2\pi/\omega$ and spring constant $K=M\omega^2$. Before $t=0$ the lattice is at rest at $Q=0$. Each pulse shifts the rest position by $d>0$. In the ideal model the shift is sudden and persistent, shifts add, $\omega$ does not change, and there is no damping.

(a) Find the motion after one pulse, with its mean and amplitude.

(b) Show that an identical second pulse at $t=T/2$ stops the oscillation and doubles the static displacement. Account for the energy.

(c) Find the mean and amplitude for an arbitrary delay $\tau$, and the amplitude for unequal shifts $d_1,d_2$ at $\tau=T/2$. Compare with two impulsive kicks.

(d) What becomes of the result if the pulses have finite length, if the carriers decay, or if the phonon is damped?

(e) Excitation also softens the phonon. Study this in a double well in which each pulse lowers the squared rest offset by the same amount.

(f) Evaluate the results for the A1 mode of crystalline GeTe, with $\omega/2\pi=3.7$ THz and $d=1.0$ pm, and judge how long the displaced state can last.

## Solution

### (a) One pulse

The restoring force is proportional to the distance from the current rest position $Q_0(t)$:

$$\ddot Q+\omega^2\,[Q-Q_0(t)]=0. \tag{1}$$

For $t>0$, $Q_0=d$. With $y=Q-d$, equation (1) becomes $\ddot y+\omega^2y=0$, so $y=a\cos\omega t+b\sin\omega t$. The force jumps at $t=0$ but stays finite, so neither position nor velocity can jump. Hence $y(0)=-d$ and $\dot y(0)=0$, which give $a=-d$ and $b=0$:

$$Q(t)=d\,(1-\cos\omega t),\qquad \dot Q(t)=\omega d\sin\omega t. \tag{2}$$

The mean over a period is $d$, and this is the static displacement produced by one pulse. The amplitude is also $d$, so the coordinate swings between $0$ and $2d$.

### (b) The second pulse

At $t=T/2$ we have $\omega t=\pi$, and (2) gives

$$Q(T/2)=2d,\qquad \dot Q(T/2)=0. \tag{3}$$

The lattice is at its outer turning point. The second pulse moves the rest position from $d$ to $2d$, which is where the lattice already is. The restoring force $-K(Q-2d)$ is then zero, and so is the velocity. The constant $Q=2d$ satisfies (1) with these initial values, and the solution of (1) for given initial values is unique. Therefore

$$Q(t)=2d\qquad\text{for all } t\ge T/2. \tag{4}$$

The oscillation has stopped, and the static displacement is $2d$ instead of $d$.

The second pulse does not brake the lattice, which is momentarily at rest when it arrives. It supplies the force that holds the lattice at the turning point. During the first half period the electronic force is the constant $Kd$, and its work is

$$W=\int_0^{2d}Kd\,dQ=2Kd^2=\tfrac12K(2d)^2. \tag{5}$$

This is the elastic energy of the lattice at $Q=2d$. The first pulse has thus already supplied all the elastic energy of the final state. At the second pulse neither the kinetic nor the elastic energy changes. What changes is the point about which vibration is counted: the vibrational energy about $d$ was $\tfrac12Kd^2$, and that about $2d$ is zero.

### (c) Other delays, unequal pulses, impulsive kicks

Equation (1) is linear and the lattice starts from rest, so the responses to the two shifts add. For $t>\tau$,

$$Q=d(1-\cos\omega t)+d\,[1-\cos\omega(t-\tau)].$$

The identity $\cos A+\cos B=2\cos\frac{A-B}2\cos\frac{A+B}2$, with $A=\omega t$ and $B=\omega(t-\tau)$, gives

$$Q=2d-2d\cos\frac{\omega\tau}{2}\,\cos\omega\!\left(t-\frac{\tau}{2}\right). \tag{6}$$

The mean is $2d$ for every delay. Doubling the static displacement therefore needs no timing; stopping the motion does. The amplitude $2d|\cos(\omega\tau/2)|$ vanishes when $\omega\tau$ is an odd multiple of $\pi$, that is, at odd multiples of $T/2$. After a full period the amplitude is $2d$, twice that of one pulse.

For unequal shifts the lattice reaches $2d_1$ at $T/2$ with zero velocity, while the new rest position is $d_1+d_2$. It then oscillates with amplitude

$$|2d_1-(d_1+d_2)|=|d_1-d_2|. \tag{7}$$

An impulsive pulse instead gives the lattice a velocity $v_0$ and leaves the rest position at zero. Then $Q=(v_0/\omega)\sin\omega t$, and at $T/2$ we have $Q=0$ and $\dot Q=-v_0$. An identical kick brings the velocity to zero, and the lattice stays at $Q=0$. Stopping at half a period thus occurs for both kinds of driving. Once the motion has stopped, it is the remaining offset that tells these two models apart. Before the second pulse the phase of the ringing does so too: the first maximum comes at $T/2$ after a shift and at $T/4$ after a kick.

### (d) Finite pulses, carrier decay, damping

**Finite pulses.** Let the shift build up as $Q_0(t)=d\int_{-\infty}^{t}g(s)\,ds$ with $\int g\,ds=1$. Each small step $d\,g(s)\,ds$ produces its own response of the form (2), starting at time $s$. Once the pulse is over,

$$Q=d\int g(s)\,[1-\cos\omega(t-s)]\,ds. \tag{8}$$

For a Gaussian $g$ of standard deviation $\sigma$ centred at zero, expand $\cos\omega(t-s)=\cos\omega t\cos\omega s+\sin\omega t\sin\omega s$. The sine part integrates to zero because $g$ is even, and $\int g\cos\omega s\,ds=e^{-\omega^2\sigma^2/2}$. Hence

$$Q=d\,\big(1-e^{-\omega^2\sigma^2/2}\cos\omega t\big). \tag{9}$$

The ringing is weaker, but the mean is still $d$. In an identical second pulse, every step at $s$ has a partner at $s+T/2$, whose cosine has the opposite sign. After both pulses are over the oscillating parts cancel for any common shape $g$, and $Q=2d$.

**Carrier decay.** Let the shift fade as $d\,e^{-\beta t}$. Inserting $Q=Ae^{-\beta t}$ into $\ddot Q+\omega^2Q=\omega^2d\,e^{-\beta t}$ gives $A(\beta^2+\omega^2)=\omega^2d$. Add $a\cos\omega t+b\sin\omega t$ and start from rest: $Q(0)=0$ requires $a=-A$, and $\dot Q(0)=0$ requires $\omega b=\beta A$. Thus

$$Q=A\Big[e^{-\beta t}-\cos\omega t+\frac{\beta}{\omega}\sin\omega t\Big],\qquad A=\frac{\omega^2d}{\omega^2+\beta^2}. \tag{10}$$

Adding the same response delayed by $T/2$ reverses both the cosine and the sine, so they cancel:

$$Q=A\big[e^{-\beta t}+e^{-\beta(t-T/2)}\big]=Ae^{-\beta t}\big(1+e^{\beta T/2}\big). \tag{11}$$

The oscillation still stops completely, but the plateau decays. It is slightly more than twice the slow part left by one pulse at the same time, because the second group of carriers is younger.

**Damping.** Let $\Omega$ be the frequency of the damped ringing and $\gamma$ the decay rate of its amplitude:

$$\ddot Q+2\gamma\dot Q+(\Omega^2+\gamma^2)(Q-Q_0)=0. \tag{12}$$

After one persistent shift, the solution that starts from rest is

$$Q=d-d\,e^{-\gamma t}\Big(\cos\Omega t+\frac{\gamma}{\Omega}\sin\Omega t\Big). \tag{13}$$

In its derivative the two terms $\pm\gamma\cos\Omega t$ cancel, leaving

$$\dot Q=d\,e^{-\gamma t}\,\frac{\Omega^2+\gamma^2}{\Omega}\sin\Omega t. \tag{14}$$

The first turning point is therefore at $t=\pi/\Omega$, where $Q=d(1+r)$ with $r=e^{-\gamma\pi/\Omega}<1$. An identical pulse puts the rest position at $2d$, so the lattice is short of it by $d(1-r)$ and rings again with that initial deviation. A weaker second pulse with shift $rd$ puts the rest position at the turning point and stops the motion at $d(1+r)$. With damping, then, a complete stop at this delay and a full doubling cannot both be had.

### (e) Softening in a double well

In rhombohedral GeTe the two sublattices are offset from the cubic arrangement. Let $u$ be this offset, $u_0$ its value before the pulses, and $Q=u_0-u$, so that positive $Q$ points towards the cubic position. A simple model with two equivalent wells at $\pm u_n$ after $n$ pulses is

$$\ddot u=-\frac{\omega^2}{2u_0^2}\,u\,(u^2-u_n^2),\qquad u_n^2=u_0^2-n\Delta. \tag{15}$$

Near $u_n$, set $u=u_n+x$ with small $x$. Then $u(u^2-u_n^2)\approx2u_n^2x$, so the frequency is $\omega u_n/u_0$. It equals $\omega$ before the pulses and falls as the offset shrinks.

After the first pulse the lattice starts from $u_0$ at rest. Multiplying (15) by $\dot u$ and integrating gives energy conservation:

$$\frac{\dot u^2}{2}+\frac{\omega^2}{8u_0^2}(u^2-u_1^2)^2=\frac{\omega^2}{8u_0^2}(u_0^2-u_1^2)^2. \tag{16}$$

At a turning point $\dot u=0$, so $u^2-u_1^2=\pm(u_0^2-u_1^2)$. The plus sign is the start. The minus sign is the other end of the swing, which lies in the same well if $2\Delta<u_0^2$:

$$u^2=2u_1^2-u_0^2=u_0^2-2\Delta=u_2^2. \tag{17}$$

This is the minimum after the second pulse. In this model, and for a lattice that starts from rest, softening leaves the cancellation intact, provided that the delay is the true half period of the softened motion and not $T/2$ of the unexcited crystal. The result rests on the form of (15): the potential is quadratic in $u^2$, and each pulse moves its minimum by the same step in $u^2$. Other forms do not share it. If each pulse instead adds a constant force to the same well, sized to move the minimum from 30 pm to 29 pm, the turning point lies at 27.96 pm and the second minimum at 27.88 pm. A sixth-order term in the potential likewise leaves a mismatch, of either sign.

### (f) Numbers for GeTe

**Ideal result.** The primitive cell of crystalline GeTe holds one Ge and one Te atom, and A1 is its one fully symmetric zone-centre optical mode. The period is $1/(3.7\ \text{THz})=270.3$ fs, so the delay is 135.1 fs. The coordinate is the change in the offset between the two sublattices, so $M$ is the reduced mass, $72.63\times127.60/(72.63+127.60)=46.28$ u, and $K=M\omega^2=41.5$ N/m. One pulse gives a mean of 1.0 pm and an amplitude of 1.0 pm. The second leaves a constant displacement of

$$2d=2.0\ \text{pm}=0.038\ \text{bohr}.$$

The work (5) is $2Kd^2=0.52$ meV per cell.

**What disturbs the stop.** The following effects are taken one at a time, with the other settings ideal.

- With an amplitude damping time of 1.5 ps, $r=e^{-0.1351/1.5}=0.914$. An identical pulse leaves an initial deviation of 0.086 pm; a second shift of $0.914d$ stops the motion at 1.914 pm.
- A timing error of 5 fs leaves, by (6), an amplitude of 0.116 pm.
- A second shift smaller by 5 % leaves, by (7), 0.050 pm.
- For softening, take $u_0=30$ pm and $u_1=29$ pm. Then $\Delta=900-841=59$ pm² and $u_2=\sqrt{782}$ pm, a final displacement of 2.036 pm. Numerical integration of (15) with a Runge–Kutta method gives a true half period of 139.9 fs. A second pulse at the nominal 135.1 fs leaves an amplitude of 0.109 pm.

Each of these is roughly a tenth of the one-pulse amplitude or less. How they combine depends on the phase and sign of the residual motions. Softening and an early second pulse reinforce each other, since in both cases the pulse arrives before the turning point: with softening, a pulse 5 fs before the nominal time leaves 0.223 pm. A pulse 5 fs after it nearly makes up for the softening and leaves 0.005 pm.

Pulse length does less harm. A full width at half maximum of 40 fs means $\sigma=40/\sqrt{8\ln2}=17$ fs, and (9) lowers the one-pulse amplitude to 0.925 pm without spoiling the cancellation. The two pulses must also be absorbed independently. For Gaussian pulses without chirp, the normalized overlap of their fields is $e^{-\ln2\,(135.1/40)^2}=3.7\times10^{-4}$, so interference changes the total absorbed energy by at most this fraction.

**Thermal motion.** At 300 K the atoms are not at rest. In the linear model the difference between two solutions of (1) with the same $Q_0(t)$ obeys the equation without pulses, so thermal motion is added to (4) and does not alter it. This holds for the linear model only. In the double well (15) the period depends on the amplitude. For a classical ensemble of independent cells at 300 K, with the second pulse at 139.9 fs, the mean of $|u|$ shifts by about 1.7 pm and still swings by about 0.3 pm in the next half picosecond. Independent cells are a crude picture of the crystal, so this shows only that a clean stop at room temperature does not follow from part (e). The harmonic rms value for one independent cell (about 11 pm within one well of (15)) is

$$\sqrt{\frac{\hbar}{2M\omega}\coth\frac{\hbar\omega}{2k_BT_L}}=10.1\ \text{pm},\qquad T_L=300\ \text{K},$$

five times the displacement sought. Light, however, reads an average over many cells. A spot of 1 µm² on a 20 nm film of density 6.1 g/cm³ holds $3.7\times10^8$ cells, and the rms of their average is smaller by the square root of this number, $5\times10^{-4}$ pm.

**How long the plateau lasts.** With a carrier lifetime of 5 ps, (11) gives 1.785 pm at 0.5 ps after the second pulse. The carriers' energy ends up as heat. Suppose that each pulse deposits 0.1 mJ/cm² evenly over 20 nm, which is 50 J/cm³. At a photon energy of 1.5 eV this creates $2.1\times10^{20}$ carrier pairs per cm³, or about 1.1 per hundred cells. The classical heat capacity, $3k_B$ per atom, is 1.52 J/(cm³ K), so two pulses finally warm the lattice by $100/1.52=66$ K.

Heat also moves the rest position. Expanding the potential of (15) about $u_0$, with $x=u-u_0$, gives

$$V=\frac{K}{8u_0^2}(2u_0x+x^2)^2=\frac K2x^2+\frac{K}{2u_0}x^3+\dots$$

In equilibrium the mean force vanishes, so $K\langle x\rangle+\frac{3K}{2u_0}\langle x^2\rangle=0$. With $\langle x^2\rangle=k_BT_L/K$ to leading order, a warming $\delta T_L$ shifts the rest position by

$$\delta\langle Q\rangle=-\delta\langle x\rangle=\frac{3}{2u_0}\,\frac{k_B\,\delta T_L}{K}\sim1\ \text{pm}$$

for 66 K. This formula is the cold limit of a classical model, and a real phonon with $\hbar\omega=15$ meV is not classical when cold. It shows how the shift arises, but not its size. At 300 K the barrier between the wells, $Ku_0^2/8=29$ meV, is hardly larger than $k_BT_L=26$ meV, and the expansion fails: a Boltzmann average of the full potential over one well ($u>0$) gives only 0.16 pm for a warming from 300 K to 366 K. An isolated cell is also a poor picture of a crystal, in which neighbouring cells hold each other in the same well. The model therefore does not settle the size of the shift by heat. For this warming both estimates point towards the cubic position, as the pulses do. The one-well average turns back above about 430 K, however, so the direction rests mainly on the fact that GeTe becomes cubic when heated enough. Thermal expansion adds a further change on the time that strain needs to cross the film, $20\ \text{nm}/(3\ \text{nm/ps})=6.7$ ps.

**The real case.** The frequency, offset, density, lifetimes and sound speed above are rough values for crystalline GeTe. The shift of 1 pm and the fluence were chosen separately, so the link between them is an assumption and not a result. Of the assumptions examined here, persistence fails most severely: the electronic shift of $2d$ fades with the carrier lifetime, within picoseconds. The heat released meanwhile probably moves the rest position in the same direction and may replace part of that shift; the estimate above is too rough to say how much. The electronic displacement to $2d$ is therefore brief. It is nearly ripple-free as far as the mode is close to harmonic over the range of its thermal motion, which the models here do not establish for GeTe at 300 K. It is not a stored bit, since a warming of 66 K from 300 K stays far below melting, which lies at roughly 1000 K. A design that uses the effect should set the delay to the half period measured under excitation, and should tune the strength of the second pulse if a clean stop matters more than a full doubling: damping alone calls for a slightly weaker pulse, while anharmonicity can shift the best strength either way.

Numerical values quoted here were computed with a short program.
